**Subthreshold swing and threshold drift from slow gate-stack traps**

The program tests the relation $S=S_f/(1-\dot v/r)$, where $S$ is the subthreshold swing, $S_f$ its value with frozen traps, $r$ the signed gate sweep rate, and $v$ the gate voltage balancing the charge trapped since the start. It follows the occupation of individual trap levels in a model MoS$_2$ transistor with an HfO$_2$ gate insulator and reads swing and threshold from the simulated sweeps. It asserts that the excess swing agrees with the closed formula within 2 % for five single time constants, and within 3 % for a broad spread of slow times. It also asserts that the threshold shifts after three hold times agree with the exponential-integral formula within 5 %, and that the swing after each hold stays within 1 % of $S_f$. In the output, traps with times from 10 s to $10^8$ s leave the swing at 59.80 mV/decade, while a hold of $10^5$ s shifts the threshold by 135 mV. The density inferred from the swing is 770 times too small. Slower sweeps and a higher temperature increase the trap contribution to the swing, as the program also asserts.

## Numerical check

```python
"""Slow gate-stack traps: near-ideal subthreshold swing, yet threshold drift.

Result under test, for gate voltage V swept at signed rate r:
    S = S_frozen / (1 - (dv/dt)/r),
where v is the gate voltage that balances the added trapped charge.
The threshold shift is the accumulated v, so traps too slow for the sweep
barely alter S but shift the threshold during a long hold.
phi : (Fermi level - conduction band edge)/q in the channel, volts
n   : electron sheet density;  C : gate capacitance per area
D   : trap density per area and eV;  a = q^2 D/C;  tau : trap time constant
The simulation follows individual trap levels; closed formulas are separate.
"""
import copy
import numpy as np
from scipy import constants as sc
from scipy.special import exp1, expit

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
LN10 = np.log(10.0)

# Rough typical inputs: monolayer MoS2 channel, HfO2 gate insulator
T_ROOM = 300.0
thickness, kappa = 10e-9, 18.0
mass, degeneracy = 0.5, 4
D = 5e12 * 1e4                     # per m^2 and eV
tau_min, tau_max = 10.0, 1e8       # seconds
phi_start, V_on, sweep_rate = -0.45, 1.2, 1.0
n_ref = 1e9 * 1e4                  # per m^2, point where S and V_T are read
eps = kappa * sc.epsilon_0
C = eps / thickness
dos = degeneracy * mass * m0 / (2 * np.pi * hbar**2) * q   # per m^2 and eV
a = q * D / C                      # D per eV: q^2 D(per J) = q D(per eV)
L = np.log(tau_max / tau_min)


def density(phi, vt):
    return dos * vt * np.logaddexp(0.0, phi / vt)


def frozen_swing(phi, vt):
    slope = dos * expit(phi / vt)
    return LN10 * density(phi, vt) / slope * (1 + q * slope / C)


def log_uniform_times(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    centre, half = 0.5 * np.log(lo * hi), 0.5 * np.log(hi / lo)
    return np.exp(centre + half * x), w / 2


class Transistor:
    """Gate balance solved together with the filling of every trap level."""

    def __init__(self, taus, weights, T=T_ROOM, dE=0.01, n_capture=None):
        self.vt = kB * T / q
        self.tau = np.asarray(taus, float)[:, None]
        self.w = np.asarray(weights, float)
        self.E = np.arange(-0.9, 0.5, dE)
        self.scale = q * D * dE / C
        self.phi, self.V = phi_start, 0.0
        self.f0 = expit((self.phi - self.E) / self.vt)
        self.f = np.tile(self.f0, (len(self.w), 1))
        self.n0 = density(self.phi, self.vt)
        self.n_capture = n_capture   # if set, capture rate scales with n

    def trap_voltage(self):
        return self.scale * np.sum(self.w @ self.f - self.f0)

    def step(self, V, dt):
        rate = 1 / self.tau
        if self.n_capture is not None:
            occupancy = expit((self.phi - self.E) / self.vt)
            ratio = density(self.phi, self.vt) / self.n_capture
            rate = rate * ratio / occupancy
        relaxed = -np.expm1(-dt * rate)
        kept = self.f * (1 - relaxed)
        A, B = self.w @ kept, self.w @ relaxed
        phi = self.phi
        for _ in range(80):
            feq = expit((phi - self.E) / self.vt)
            v = self.scale * np.sum(A + B * feq - self.f0)
            g = (phi - phi_start + v - V
                 + q * (density(phi, self.vt) - self.n0) / C)
            dg = (1 + q * dos * expit(phi / self.vt) / C
                  + self.scale * np.sum(B * feq * (1 - feq)) / self.vt)
            change = g / dg
            phi -= change
            if abs(change) < 1e-12:
                break
        else:
            raise RuntimeError("gate balance did not converge")
        self.f = kept + relaxed * expit((phi - self.E) / self.vt)
        self.phi, self.V = phi, V

    def sweep(self, V_end, rate, dV=5e-4):
        """Sweep the gate; return swing, threshold and drift data at n_ref."""
        steps = int(round(abs(V_end - self.V) / dV))
        voltages = np.linspace(self.V, V_end, steps + 1)
        dt = abs(voltages[1] - voltages[0]) / rate
        phis, vs = [self.phi], [self.trap_voltage()]
        for V in voltages[1:]:
            self.step(V, dt)
            phis.append(self.phi)
            vs.append(self.trap_voltage())
        phis, vs = np.array(phis), np.array(vs)
        logn = np.log10(density(phis, self.vt))
        i = int(np.argmin(abs(logn - np.log10(n_ref))))
        assert 0 < i < steps
        dVg = voltages[i + 1] - voltages[i - 1]
        S = dVg / (logn[i + 1] - logn[i - 1])
        order = np.argsort(logn)
        VT = np.interp(np.log10(n_ref), logn[order], voltages[order])
        return dict(S=S, excess=S / frozen_swing(phis[i], self.vt) - 1,
                    VT=VT, t=i * dt, drift=(vs[i + 1] - vs[i - 1]) / dVg)


def hold_and_read(device, hold_times, dV=5e-4):
    """Up-sweep, hold at V_on, and a down-sweep read after each hold time."""
    up = device.sweep(V_on, sweep_rate, dV)
    phi_on = device.phi
    prompt = copy.deepcopy(device).sweep(0.0, sweep_rate, dV)
    reads, elapsed = [], 0.0
    for target in hold_times:
        first = -2.0 if elapsed == 0 else np.log10(elapsed)
        count = int(round(30 * (np.log10(target) - first))) + 1
        for t in np.logspace(first, np.log10(target), count):
            if t > elapsed:
                device.step(V_on, t - elapsed)
                elapsed = t
        reads.append(copy.deepcopy(device).sweep(0.0, sweep_rate, dV))
    return up, phi_on, prompt, reads


def check_identity(r):
    assert abs((1 + r["excess"]) * (1 - r["drift"]) - 1) < 1e-4


vt = kB * T_ROOM / q
print(f"gate capacitance = {C*100:.3f} uF/cm2")
print(f"channel density of states = {dos*1e-4:.3e} /(eV cm2)")
print(f"trap density = {D*1e-4:.1e} /(eV cm2), a = {a:.4f}")
print(f"trap times = {tau_min:.0f} s to {tau_max:.0e} s")
print(f"start phi = {phi_start} V, V_on = {V_on} V above start")
print(f"sweep rate = {sweep_rate} V/s, n_ref = {n_ref*1e-4:.0e} /cm2")
print(f"thermal swing at 300 K = {vt*LN10*1e3:.3f} mV/dec")

# One time constant at a time, same total density
for tau in (1e-4, 0.1, 1.0, 10.0, 1000.0):
    r = Transistor([tau], [1.0]).sweep(0.6, sweep_rate)
    x = a / (1 + a) * (1 - np.exp(-(1 + a) * r["t"] / tau))
    assert abs(r["excess"] / (x / (1 - x)) - 1) < 0.02, (tau, r, x)
    check_identity(r)
    print(f"single tau {tau:g} s: swing = {r['S']*1e3:.3f} mV/dec")

# Prompt return sweep while traps still fill: swing below thermal value
device = Transistor([10.0], [1.0])
device.sweep(V_on, sweep_rate)
r = device.sweep(0.0, sweep_rate)
check_identity(r)
assert r["drift"] < 0 and r["S"] < vt * LN10
print(f"tau 10 s, prompt return: swing = {r['S']*1e3:.3f} mV/dec")

# The example: broad spread of slow times
taus, weights = log_uniform_times(tau_min, tau_max, 24)
holds = (1e3, 1e5, 1e7)
up, phi_on, prompt, reads = hold_and_read(Transistor(taus, weights), holds)
mean_rate = (1 / tau_min - 1 / tau_max) / L
assert abs(up["excess"] / (a * up["t"] * mean_rate) - 1) < 0.03
check_identity(up)
n_on = density(phi_on, vt)
apparent_D = up["excess"] * C / q
print(f"time from start to n_ref = {up['t']:.4f} s")
print(f"up-sweep swing = {up['S']*1e3:.3f} mV/dec")
print(f"relative swing excess from traps = {up['excess']:.3e}")
print(f"apparent trap density = {apparent_D*1e-4:.2e} /(eV cm2)")
print(f"true / apparent density = {D/apparent_D:.0f}")
print(f"prompt loop width = {(prompt['VT']-up['VT'])*1e3:.2f} mV")
print(f"phi in on state = {phi_on:.4f} V, n_on = {n_on*1e-4:.2e} /cm2")
span = phi_on - phi_start
shifts = []
for t, r in zip(holds, reads):
    formula = a * span * (1 - (exp1(t / tau_max) - exp1(t / tau_min)) / L)
    shift = r["VT"] - up["VT"]
    shifts.append(shift)
    assert abs(shift / formula - 1) < 0.05, (t, shift, formula)
    assert abs(r["excess"]) < 0.01
    check_identity(r)
    print(f"hold {t:.0e} s: V_T shift = {shift*1e3:.1f} mV, "
          f"formula {formula*1e3:.1f} mV")
    print(f"  swing after this hold = {r['S']*1e3:.3f} mV/dec")
log_law = a * span * (np.log(holds[1] / tau_min) + np.euler_gamma) / L
assert abs(shifts[1] / log_law - 1) < 0.05
per_decade = a * span * LN10 / L
assert abs((shifts[1] - shifts[0]) / 2 / per_decade - 1) < 0.05
print(f"log law at 1e5 s = {log_law*1e3:.1f} mV")
print(f"log-law slope = {per_decade*1e3:.1f} mV per decade of time")

# Slower sweeps uncover the same traps
previous = up["excess"]
for rate in (1e-3, 1e-5):
    r = Transistor(taus, weights).sweep(0.6, rate)
    check_identity(r)
    assert r["excess"] > previous
    previous = r["excess"]
    print(f"sweep at {rate:.0e} V/s: swing = {r['S']*1e3:.2f} mV/dec")

# Numerical convergence: coarser voltage, energy and time-constant grids
coarse = Transistor(*log_uniform_times(tau_min, tau_max, 12), dE=0.02)
c_up, _, _, c_reads = hold_and_read(coarse, (1e5,), dV=1e-3)
grid_shift = c_reads[0]["VT"] - c_up["VT"] - shifts[1]
assert abs(grid_shift) < 0.02 * shifts[1]
print(f"coarser grids change 1e5 s shift by {grid_shift*1e3:.3f} mV")
print(f"coarser grids change swing by {(c_up['S']-up['S'])*1e3:.4f} mV/dec")

# Sizes of neglected effects
print(f"quantum/gate capacitance at n_ref = {q*n_ref/vt/C:.4f}")
alt = Transistor(taus, weights, n_capture=n_on)
b_up, _, _, b_reads = hold_and_read(alt, (1e5,))
assert b_up["excess"] < up["excess"]
print(f"capture ~ n: swing = {b_up['S']*1e3:.3f} mV/dec")
print(f"capture ~ n: 1e5 s shift = "
      f"{(b_reads[0]['VT']-b_up['VT'])*1e3:.1f} mV")

T_hot, activation = 358.0, 0.6     # K, eV (rough)
speedup = np.exp(activation * q / kB * (1 / T_ROOM - 1 / T_hot))
hot = Transistor(taus / speedup, weights, T=T_hot)
h_up, _, _, h_reads = hold_and_read(hot, (1e3,))
assert h_up["excess"] > up["excess"]
print(f"{T_hot:.0f} K, activation {activation} eV: traps {speedup:.1f}x faster")
print(f"hot: thermal swing = {hot.vt*LN10*1e3:.2f} mV/dec, "
      f"actual = {h_up['S']*1e3:.2f}")
print(f"hot: trap part of swing = {h_up['excess']*100:.2f} %")
print(f"hot: 1e3 s shift = {(h_reads[0]['VT']-h_up['VT'])*1e3:.1f} mV")

field = q * n_on / eps
depth = 1e-9
factor = (1 - depth / thickness) * (1 + field * depth / span)
print(f"traps {depth*1e9:.0f} nm deep: shift factor if the oxide field stayed at its initial on-state value = {factor:.3f}")
breakdown = 4.0                    # MV/cm, rough
print(f"on-state oxide field from mobile electrons alone = {field*1e-8:.3f} MV/cm "
      f"(breakdown roughly {breakdown:.0f})")
barrier, tunnel_mass = 1.5, 0.2    # eV and m0, rough
drop = field * thickness
assert drop < barrier
action = (4 * np.sqrt(2 * tunnel_mass * m0 * q) / (3 * hbar * field)
          * (barrier**1.5 - (barrier - drop)**1.5))
attempt = q / sc.h                 # confinement energy of order 1 eV
J_tunnel = q * n_on * attempt * np.exp(-action)
J_trap = C * shifts[0] / holds[0]
print(f"tunnel barrier = {barrier} eV, mass = {tunnel_mass} m0")
print(f"direct tunnelling at this field = {J_tunnel*1e-4:.1e} A/cm2")
print(f"mean trapping current over 1e3 s = {J_trap*1e-4:.1e} A/cm2")
side = 50e-9
print(f"50 nm square device: {C*shifts[1]/q*side**2:.1f} electrons "
      f"trapped at 1e5 s")
print(f"50 nm square device: one electron = {q/(C*side**2)*1e3:.2f} mV")
print("verified")
```

Running it gives:

```
gate capacitance = 1.594 uF/cm2
channel density of states = 4.177e+14 /(eV cm2)
trap density = 5.0e+12 /(eV cm2), a = 0.5026
trap times = 10 s to 1e+08 s
start phi = -0.45 V, V_on = 1.2 V above start
sweep rate = 1.0 V/s, n_ref = 1e+09 /cm2
thermal swing at 300 K = 59.526 mV/dec
single tau 0.0001 s: swing = 89.682 mV/dec
single tau 0.1 s: swing = 89.111 mV/dec
single tau 1 s: swing = 66.001 mV/dec
single tau 10 s: swing = 60.390 mV/dec
single tau 1000 s: swing = 59.767 mV/dec
tau 10 s, prompt return: swing = 59.349 mV/dec
time from start to n_ref = 0.2100 s
up-sweep swing = 59.799 mV/dec
relative swing excess from traps = 6.524e-04
apparent trap density = 6.49e+09 /(eV cm2)
true / apparent density = 770
prompt loop width = 2.33 mV
phi in on state = -0.0002 V, n_on = 7.45e+12 /cm2
hold 1e+03 s: V_T shift = 72.0 mV, formula 72.7 mV
  swing after this hold = 59.803 mV/dec
hold 1e+05 s: V_T shift = 135.1 mV, formula 137.3 mV
  swing after this hold = 59.802 mV/dec
hold 1e+07 s: V_T shift = 196.0 mV, formula 200.5 mV
  swing after this hold = 59.803 mV/dec
log law at 1e5 s = 137.3 mV
log-law slope = 32.3 mV per decade of time
sweep at 1e-03 V/s: swing = 66.74 mV/dec
sweep at 1e-05 V/s: swing = 75.52 mV/dec
coarser grids change 1e5 s shift by -0.208 mV
coarser grids change swing by 0.0001 mV/dec
quantum/gate capacitance at n_ref = 0.0039
capture ~ n: swing = 59.761 mV/dec
capture ~ n: 1e5 s shift = 134.2 mV
358 K, activation 0.6 eV: traps 43.0x faster
hot: thermal swing = 71.03 mV/dec, actual = 72.58
hot: trap part of swing = 1.84 %
hot: 1e3 s shift = 114.3 mV
traps 1 nm deep: shift factor if the oxide field stayed at its initial on-state value = 1.050
on-state oxide field from mobile electrons alone = 0.749 MV/cm (breakdown roughly 4)
tunnel barrier = 1.5 eV, mass = 0.2 m0
direct tunnelling at this field = 2.8e-13 A/cm2
mean trapping current over 1e3 s = 1.1e-10 A/cm2
50 nm square device: 33.6 electrons trapped at 1e5 s
50 nm square device: one electron = 4.02 mV
verified
```
